# The Tsu-Esaki current formula and its logarithmic supply function

## Definitions and conventions

A planar barrier lies between two contacts, and $z$ is the coordinate normal to the layers. The band-edge energy $U(z)$ depends on $z$ alone. It tends to $0$ deep in the left contact and to $-eV$ deep in the right one, where $e>0$ and $V>0$ is the bias. All energies are measured from the left band edge.

The electrons belong to one parabolic, isotropic valley with two spin states. Their effective mass $m$ is the same in both contacts and in the barrier. The contacts have temperature $T$ and Fermi levels $\mu_L=\mu$ and $\mu_R=\mu-eV$.

Transport is coherent and elastic, and each contact fills the states that leave it according to its own Fermi function,

$$f_{L,R}(E)=\frac{1}{1+\exp[(E-\mu_{L,R})/k_BT]} .$$

The current density $J$ is counted positive when the net electron flow runs from left to right, so the conventional current then runs from right to left. The transmission probability $\mathcal T$ is the ratio of transmitted to incident particle flux. Under these assumptions

$$J=\frac{e m k_BT}{2\pi^2\hbar^3}\int_0^\infty dE_z\,\mathcal T(E_z)\,S(E_z),$$

$$S(E_z)=\ln\frac{1+\exp[(\mu_L-E_z)/k_BT]}{1+\exp[(\mu_R-E_z)/k_BT]} .$$

This is the Tsu-Esaki formula, and $S$ is the supply function. The transmission depends on $V$ as well, because the bias changes $U(z)$. For $V<0$ the integral starts at $-eV$, the higher of the two band edges.

## Separating the transverse motion

The envelope function obeys

$$-\frac{\hbar^2}{2m}\nabla^2\psi+U(z)\psi=E\psi .$$

Since $U$ does not depend on the in-plane position $\mathbf r_\perp$, we may set $\psi=e^{i\mathbf k_\perp\cdot\mathbf r_\perp}\varphi(z)$. The in-plane derivatives give $\hbar^2k_\perp^2/2m$, and moving this term to the right leaves

$$-\frac{\hbar^2}{2m}\varphi''+U(z)\varphi=E_z\varphi,\qquad E_z=E-E_\perp,\quad E_\perp=\frac{\hbar^2k_\perp^2}{2m}.$$

The equal-mass assumption enters here. The same $E_\perp$ is subtracted in every layer, so $\mathbf k_\perp$ drops out of the equation for $\varphi$, and $\mathcal T$ depends on $E_z$ alone.

## Transmission is the same in both directions

For $E_z>0$ the wavenumbers in the contacts are

$$k_L=\sqrt{2mE_z}/\hbar,\qquad k_R=\sqrt{2m(E_z+eV)}/\hbar .$$

Let $\varphi_1$ be the state incident from the left and $\varphi_2$ the state incident from the right:

- $\varphi_1=e^{ik_Lz}+re^{-ik_Lz}$ on the left and $te^{ik_Rz}$ on the right;
- $\varphi_2=t'e^{-ik_Lz}$ on the left and $e^{-ik_Rz}+r'e^{ik_Rz}$ on the right.

Both solve the same equation at the same $E_z$. The derivative of $W=\varphi_1\varphi_2'-\varphi_1'\varphi_2$ is $\varphi_1\varphi_2''-\varphi_1''\varphi_2=0$, so $W$ is constant. On the left the terms with $r$ cancel and $W=-2ik_Lt'$. On the right the terms with $r'$ cancel and $W=-2ik_Rt$. Hence $k_Lt'=k_Rt$.

The flux of a plane wave is its squared amplitude times $\hbar k/m$. Therefore

$$\mathcal T_{L\to R}=\frac{k_R}{k_L}|t|^2,\qquad \mathcal T_{R\to L}=\frac{k_L}{k_R}|t'|^2=\frac{k_L}{k_R}\frac{k_R^2}{k_L^2}|t|^2=\mathcal T_{L\to R}.$$

One function $\mathcal T(E_z)$ serves both streams. Electrons on the right with $-eV<E_z<0$ find no propagating state on the left. They are fully reflected and carry no net current.

## Adding up the two streams

A volume element $d^3k$ holds $2\,d^3k/(2\pi)^3$ states per unit volume, the factor 2 being for spin. The stream injected from the left is

$$J_L=2e\int\frac{d^2k_\perp}{(2\pi)^2}\int_0^\infty\frac{dk_L}{2\pi}\,\frac{\hbar k_L}{m}\,\mathcal T(E_z)\,f_L(E_z+E_\perp).$$

From $E_z=\hbar^2k_L^2/2m$ follows $dE_z=\hbar^2k_L\,dk_L/m$, so

$$\frac{\hbar k_L}{m}\,dk_L=\frac{dE_z}{\hbar}.$$

The velocity has cancelled the one-dimensional density of states. On the right $E_z=\hbar^2k_R^2/2m-eV$. The constant $-eV$ does not affect the differential, so $(\hbar k_R/m)\,dk_R=dE_z/\hbar$ there too. Subtracting the streams gives

$$J=\frac{2e}{(2\pi)^3\hbar}\int_0^\infty dE_z\,\mathcal T(E_z)\int d^2k_\perp\,\big[f_L(E_z+E_\perp)-f_R(E_z+E_\perp)\big].$$

## The integral over transverse energies

The integrand depends on $\mathbf k_\perp$ through its magnitude, so

$$d^2k_\perp\to2\pi k_\perp dk_\perp=\frac{2\pi m}{\hbar^2}\,dE_\perp .$$

For either contact put $x=(E_z+E_\perp-\mu)/k_BT$, so that $dE_\perp=k_BT\,dx$. The lower limit is $x_0=(E_z-\mu)/k_BT$. The Fermi function has an elementary antiderivative:

$$\frac{1}{1+e^x}=\frac{e^{-x}}{1+e^{-x}}=-\frac{d}{dx}\ln(1+e^{-x}).$$

The logarithm vanishes as $x\to\infty$, which leaves

$$\int_0^\infty dE_\perp f(E_z+E_\perp)=k_BT\ln\!\left[1+e^{(\mu-E_z)/k_BT}\right].$$

The difference of the two contacts is $k_BT\,S(E_z)$. The constants combine as

$$\frac{2e}{8\pi^3\hbar}\cdot\frac{2\pi m}{\hbar^2}\cdot k_BT=\frac{emk_BT}{2\pi^2\hbar^3},$$

and the formula is proved.

The logarithm is a count of electrons. The two-dimensional density of states with spin is $m/\pi\hbar^2$, so

$$N(E_z)=\frac{mk_BT}{\pi\hbar^2}\ln\!\left[1+e^{(\mu-E_z)/k_BT}\right]$$

is the number of electrons per unit area that share one value of $E_z$. In these terms $J=(e/2\pi\hbar)\int dE_z\,\mathcal T\,(N_L-N_R)$: each transverse state acts as one channel.

**Ellipsoidal valleys.** Suppose the valley axes lie along the layers and their normal, with $E_\perp=\hbar^2k_x^2/2m_x+\hbar^2k_y^2/2m_y$. Setting $k_x=\sqrt{m_x}\,q_x$ and $k_y=\sqrt{m_y}\,q_y$ makes $E_\perp=\hbar^2q^2/2$ and $d^2k_\perp=\sqrt{m_xm_y}\,d^2q$. The count therefore contains $\sqrt{m_xm_y}$ in place of $m$, while $m_z$ enters through $\mathcal T$. The in-plane masses $m_x$ and $m_y$ must each be the same in all layers, so that $\mathbf k_\perp$ again drops out of the equation for $\varphi$. The currents of the valleys add.

An explicit sum over the states of a periodic square of side 200 nm tests this count. It was made for $m_x=m_y=0.067\,m_0$ and for $m_x=0.19\,m_0$, $m_y=0.92\,m_0$, at $E_z=0.03$ and $0.2$ eV, with $\mu=0.08$ eV and $T=300$ K. It agrees with the logarithm to within one part in $10^8$.

## Three limits

**Zero temperature.** As $T\to0$, $k_BT\ln(1+e^{a/k_BT})$ tends to $a$ for $a>0$ and to $0$ for $a<0$. For $0<eV<\mu$ the supply then has two pieces:

$$J=\frac{em}{2\pi^2\hbar^3}\left[eV\int_0^{\mu-eV}\mathcal T\,dE_z+\int_{\mu-eV}^{\mu}(\mu-E_z)\,\mathcal T\,dE_z\right].$$

In the first range both contacts supply electrons and the difference is $eV$. In the second the left contact alone does. For $eV\ge\mu$ the second integral remains, starting from $0$.

**Small bias.** Differentiating the logarithm gives

$$\frac{\partial}{\partial\mu}\,k_BT\ln\!\left[1+e^{(\mu-E_z)/k_BT}\right]=\frac{1}{1+e^{(E_z-\mu)/k_BT}}=f(E_z).$$

To first order in $V$, therefore, $k_BT\,S=eV f(E_z)$, and $\mathcal T$ may be taken at zero bias. The conductance per area is

$$\frac GA=\frac{e^2m}{2\pi^2\hbar^3}\int_0^\infty\mathcal T(E_z)f(E_z)\,dE_z .$$

The Fermi function itself appears, not its derivative, because the transverse energies have already been integrated.

**A high classical barrier.** Let $\mathcal T=0$ below a height $\Phi$ and $1$ above it, with $\Phi-\mu\gg k_BT$ and $eV\gg k_BT$. The right contact then contributes negligibly, and $\ln(1+y)\approx y$ for the left one. Since $\int_\Phi^\infty e^{(\mu-E_z)/k_BT}dE_z=k_BT\,e^{-(\Phi-\mu)/k_BT}$,

$$J=\frac{em(k_BT)^2}{2\pi^2\hbar^3}\,e^{-(\Phi-\mu)/k_BT},$$

which is the Richardson law. Kinetic theory gives the same result. A Maxwell gas with density $n=2(mk_BT/2\pi\hbar^2)^{3/2}e^{-(\Phi-\mu)/k_BT}$ and mean speed $\bar v=\sqrt{8k_BT/\pi m}$ sends a flux $n\bar v/4$ through a plane. The powers of $m$ and $k_BT$ combine to $m(k_BT)^2$, and the numerical factor is

$$\frac{2}{4}\cdot\frac{\sqrt8}{(2\pi)^{3/2}\sqrt\pi}=\frac{1}{2\pi^2}.$$

## A transmission probability to insert

Consider a rectangular barrier of width $d$ and height $U_b>E_z$, with $\kappa=\sqrt{2m(U_b-E_z)}/\hbar$. With the phase at the right face absorbed into $t$, the transmitted wave has $\varphi(d)=t$ and $\varphi'(d)=ik_Rt$. Continuing it back through the barrier gives

$$\varphi(0)=t\left[\cosh\kappa d-\frac{ik_R}{\kappa}\sinh\kappa d\right],$$

$$\varphi'(0)=t\left[ik_R\cosh\kappa d-\kappa\sinh\kappa d\right].$$

On the left $\varphi(0)=1+r$ and $\varphi'(0)=ik_L(1-r)$, so $\varphi(0)+\varphi'(0)/ik_L=2$. Inserting the two expressions,

$$2=t\left[\left(1+\frac{k_R}{k_L}\right)\cosh\kappa d+i\left(\frac{\kappa}{k_L}-\frac{k_R}{\kappa}\right)\sinh\kappa d\right].$$

Taking the squared modulus and using $\mathcal T=(k_R/k_L)|t|^2$,

$$\mathcal T=\frac{4k_Lk_R}{(k_L+k_R)^2\cosh^2\kappa d+(\kappa-k_Lk_R/\kappa)^2\sinh^2\kappa d}.$$

As $E_z\to0$ at $V>0$, $\mathcal T$ vanishes in proportion to $k_L$. A barrier whose top slopes under bias is handled by cutting it into thin flat slices and continuing $\varphi$ and $\varphi'$ through each in this way.

## Worked example

Take $m=0.067\,m_0$, $\mu=0.08$ eV, a barrier 0.25 eV high at its left face and 5 nm wide, $V=0.05$ V and $T=300$ K. The bias falls linearly across the barrier, which gives a field of 0.1 MV/cm, and the contacts are flat. Then $k_BT=0.02585$ eV.

At $E_z=0.05$ eV the exponents are $0.03/0.02585=1.161$ on the left and $-0.02/0.02585=-0.774$ on the right. The supply function is

$$S=\ln(1+e^{1.161})-\ln(1+e^{-0.774})=1.433-0.379=1.054.$$

For a quick estimate of $\mathcal T$, replace the sloping top by its mean height, 0.225 eV. With $\hbar^2/2m_0=0.0381$ eV nm², $\kappa=\sqrt{0.067\times0.175/0.0381}=0.555$ nm$^{-1}$, and the rectangular formula gives $\mathcal T\approx0.0124$. The sliced barrier gives 0.0123.

| $E_z$ (eV) | $\mathcal T$ | $S$ | $\mathcal T S$ |
|---|---|---|---|
| 0.02 | 0.00485 | 1.509 | 0.00731 |
| 0.05 | 0.0123 | 1.054 | 0.0129 |
| 0.10 | 0.0354 | 0.315 | 0.0111 |
| 0.15 | 0.0849 | 0.0550 | 0.00467 |
| 0.20 | 0.186 | 0.00820 | 0.00152 |
| 0.25 | 0.368 | 0.00119 | 0.00044 |
| 0.30 | 0.622 | 0.00017 | 0.00011 |

The trapezoidal rule on these rows, with $\mathcal TS=0$ at $E_z=0$, gives an integral of $1.59\times10^{-3}$ eV. The factor $em(k_BT)^2/2\pi^2\hbar^3$ is $7.246\times10^5$ A/cm², so

$$J\approx7.246\times10^5\times\frac{1.59\times10^{-3}}{0.02585}\approx4.5\times10^4\ \text{A/cm}^2 .$$

Fine quadrature gives $J=4.62\times10^4$ A/cm² $=4.62\times10^8$ A/m². The two streams, computed separately as integrals over wavevectors and each with its own transmission, are 59 808 and 13 639 A/cm². Their difference agrees with the logarithmic formula to rounding error.

The ratio of the streams is 4.4, whereas $e^{eV/k_BT}=6.9$. The Boltzmann factor would be the ratio for dilute contacts. Here Fermi statistics reduce it: $\ln(1+y)/y$ falls as $y$ grows, so at each $E_z$ the ratio of the logarithms is below $e^{eV/k_BT}$.

The current per unit energy peaks at $E_z=0.067$ eV, where the rise of $\mathcal T$ balances the fall of $S$. Electrons with $E_z$ above the barrier top carry 0.9 % of the current. At zero temperature, with $\mu$ held fixed, the current would be $2.2\times10^4$ A/cm². The thermal increase is thus mainly tunnelling by electrons of higher $E_z$, not flow over the top.

The small-bias conductance is $9.66\times10^5$ S/cm². Multiplied by 0.05 V it predicts $4.83\times10^4$ A/cm², so the actual current lies 4 % below the linear law.

## When the barrier mass differs

Let the barrier have mass $m_b$. At fixed $\mathbf k_\perp$ and total energy $E=E_z+E_\perp$, with $E_\perp$ still defined by the contact mass, the normal wavenumber in the barrier satisfies

$$k_b^2=\frac{2m_b}{\hbar^2}(E-U)-k_\perp^2
=\frac{2m_b}{\hbar^2}\left[E_z-U+\left(1-\frac{m}{m_b}\right)E_\perp\right],$$

because $k_\perp^2=2mE_\perp/\hbar^2$. For $m_b>m$ the transverse motion lowers the effective barrier by $(1-m/m_b)E_\perp$. The transmission no longer depends on $E_z$ alone, and it cannot be taken out of the transverse integral. One must keep

$$J=\frac{2e}{(2\pi)^3\hbar}\int dE\,(f_L-f_R)\int d^2k_\perp\,\mathcal T(E,k_\perp),$$

with $\varphi$ and $\varphi'/m$ continuous at each interface.

For $m_b=0.09\,m_0$ and $E_\perp=0.05$ eV the lowering is 0.013 eV. At $E_z=0.1$ eV this raises $\mathcal T$ from 0.0166 to 0.0217. The double integral gives $2.69\times10^4$ A/cm², which is 42 % below the equal-mass value. Keeping the logarithmic formula with $\mathcal T$ taken at $k_\perp=0$ gives $2.2\times10^4$ A/cm², 18 % below the double integral.

## The model beside a real diode

The parameters are rough values for a GaAs/AlGaAs single-barrier diode. The contact electron density they imply, $2\times10^{18}$ cm$^{-3}$, is heavy doping. The barrier mass of such a diode is larger than the contact mass, roughly $0.09\,m_0$, so the 42 % reduction above applies to it. The other estimates below keep $\mu$ and the total bias fixed, and their changes are relative to $4.62\times10^4$ A/cm².

- **Nonparabolic bands.** Let $\hbar^2k^2/2m=\varepsilon(1+\varepsilon/E_g)$, with $\varepsilon$ measured from the local band edge and rough gaps $E_g$ of 1.42 eV in the contacts and 1.8 eV in the barrier. The dispersion alone does not fix the matching condition. With $\varphi$ and $\varphi'/[m(1+\varepsilon/E_g)]$ continuous, the current rises by 13 %, and together with the heavier barrier mass the net change is $-31$ %. Matching with the velocity mass $m(1+2\varepsilon/E_g)$ instead gives about $+5$ % and $-33$ %, so the size of the rise depends on this choice.
- **Screening in the contacts.** Linear screening with relative permittivity 12.9 has a length of 4.7 nm, comparable to the barrier width. The barrier then receives 0.017 V of the 0.05 V, and each contact bends by 0.016 eV. The current rises by 7 %. The mean barrier height stays at 0.225 eV, so the rise does not come from a lower mean barrier. The Tsu-Esaki formula still holds, with a different $\mathcal T$. The 7 % is only a rough guide, because linear screening takes the density to follow the local potential, while the Fermi wavelength here is about 16 nm, longer than the screening length. The estimate also omits a bending present at zero bias: the electron waves are depleted next to the barrier, and the donors left uncompensated there lower the bands by an amount comparable with the bending above. This can raise the current by tens of per cent, and sizing it requires a self-consistent solution of the Schrödinger and Poisson equations.
- **Image force.** For an electron midway between metallic plates, image charges of alternating sign lie at distances $d,2d,\dots$ on both sides. Summing them, with the factor one half for induced charge, lowers its energy by $e^2\ln2/4\pi\epsilon d=0.0155$ eV, where $\epsilon$ is the permittivity. Lowering the whole barrier by this amount raises the current by 33 %. This shows the sensitivity and is not a correction, since the contacts are not metals and the lowering varies across the barrier.
- **Ohmic contacts.** The barrier has $V/J=1.1\times10^{-6}$ Ω cm². A rough contact resistivity of $10^{-6}$ Ω cm² would drop 46 mV at the computed current. If 0.05 V were the terminal voltage and two such contacts stood in series, treating the barrier as a resistor gives $0.05/(3.1\times10^{-6})\approx1.6\times10^4$ A/cm², about a third of the model's value.

Phonon-assisted tunnelling, disorder and supply from bound states in the accumulation layer are left out and have not been sized. For a real diode of this kind the computed current is therefore an estimate of order $10^4$ A/cm². The full set of values is in the numerical output.

## Computed values

```
temperature 300 K, kT = 0.02585 eV
mass 0.067 m0, Fermi level above left band edge 0.08 eV
barrier height 0.25 eV, width 5.0 nm, bias 0.05 V
field in barrier, unscreened contacts: 0.100 MV/cm
contact electron density: 2.030e+18 cm^-3
prefactor e m (kT)^2/(2 pi^2 hbar^3): 7.2464e+05 A/cm2
Richardson constant for this mass: 8.052 A/(cm2 K2)
Ez (eV), transmission, supply function, product:
  0.02  4.8450e-03  1.5094e+00  7.3131e-03
  0.05  1.2285e-02  1.0537e+00  1.2944e-02
  0.10  3.5414e-02  3.1479e-01  1.1148e-02
  0.15  8.4935e-02  5.4965e-02  4.6684e-03
  0.20  1.8584e-01  8.2015e-03  1.5241e-03
  0.25  3.6800e-01  1.1912e-03  4.3835e-04
  0.30  6.2208e-01  1.7231e-04  1.0719e-04
Ez of largest current per energy: 0.067 eV
stream from left: 59808 A/cm2
stream from right: 13639 A/cm2
Tsu-Esaki current density: 46169 A/cm2 = 4.6169e+08 A/m2
relative gap to the k-space definition: 3.3e-15
share of current with Ez above barrier top: 0.9 %
zero-temperature current, same Fermi level: 2.199e+04 A/cm2
small-bias conductance per area: 9.655e+05 S/cm2
V/J of the barrier: 1.083e-06 ohm cm2
Neglected effects; rough inputs: barrier mass 0.09 m0,
  gaps 1.42 and 1.8 eV, permittivity 12.9, contact 1e-06 ohm cm2
transmission at Ez = 0.1 eV, transverse energy 0 and 0.05 eV:
  equal masses 3.5414e-02, 3.5414e-02
  heavier barrier mass 1.6646e-02, 2.1688e-02
heavier barrier mass, double integral: 2.69e+04 A/cm2, change -41.7 %
heavier barrier mass, log formula kept: 2.215e+04 A/cm2,
  error of log formula there -17.7 %
nonparabolic bands, equal edge masses: 5.226e+04 A/cm2, change +13.2 %
nonparabolic bands and heavier barrier: 3.168e+04 A/cm2, change -31.4 %
screening length 4.74 nm, bias across barrier 0.0173 V
band bending in each contact 0.0164 eV
screened contacts, same total bias: 4.94e+04 A/cm2, change +7.0 %
image lowering at mid-barrier, metal plates: 0.0155 eV
barrier lowered rigidly by that: 6.134e+04 A/cm2, change +32.9 %
voltage over one ohmic contact at this J: 46.17 mV
```
